# Choosing the mesh sweep in moving-boundary diffusion for growing reaction layers

## The decision

When a calculated diffusivity is used to predict how fast a reaction layer thickens, one must choose how the moving mesh enters the solute transport. The mesh can be swept by the displacement the interface makes in the current step, or by a displacement already known from the previous step. The second choice looks simpler, because the new thickness is not yet known when transport is computed, but the implicit step used here must still solve for that thickness. The lagged choice also breaks the solute balance, creating solute when growth slows and removing it when growth accelerates.

The setting belongs to the continuum stage that follows an electronic-structure calculation, not to the electronic solution itself. The analysis below supports three choices made together:

1. sweep the mesh by the actual change in thickness;
2. write the transport in flux form;
3. move the interface with the same discrete flux that leaves the last cell.

The first is the geometric conservation condition. It protects a uniform composition, but does not by itself conserve solute.

## The layer and its solute ledger

A planar layer occupies $0<x<s(t)$. Its solute concentration $c(x,t)$ is held at $c_L$ on the supply face and at $c_R$ on the layer side of the interface. The substrate ahead is uniform at $c_B<c_R$, so it carries no diffusive flux. Holding $c_R$ fixed assumes that the interface reaction is fast compared with diffusion across the layer, a condition that can fail while the layer is thin. The diffusivity $D$ is constant, and volume change and lattice drift are neglected. With flux $J=-D\,\partial c/\partial x$,

$$c_t=Dc_{xx}.$$

When the interface advances by $ds$, material of content $c_B\,ds$ per area becomes layer of content $c_R\,ds$. The arriving flux supplies the difference:

$$(c_R-c_B)\dot s=J(s^-).$$

Define the inventory relative to substrate as $M=\int_0^s c\,dx-c_Bs$. Differentiating the integral and its upper limit gives

$$\dot M=c_R\dot s+\int_0^s c_t\,dx-c_B\dot s
=(c_R-c_B)\dot s-J(s^-)+J(0)=J(0).$$

Solute therefore enters the ledger through the supply face alone. A numerical scheme should reproduce this statement in every step.

Lengths are in µm, times in h and concentrations in mol/m³, which suit layer growth better than atomic units. Since 1 µm is $10^{-6}$ m, the product mol/m³·µm equals µmol/m².

## Fixing the moving domain

The Landau coordinate $\xi=x/s(t)$ maps the layer to $0<\xi<1$. Write $U(\xi,t)=c(\xi s,t)$. At fixed $\xi$, the point $x=\xi s$ moves with velocity $\xi\dot s$, so

$$U_t=c_t+\xi\dot s\,c_x,\qquad c_x=\frac{U_\xi}{s},\qquad c_{xx}=\frac{U_{\xi\xi}}{s^2}.$$

Inserting $c_t=U_t-(\xi\dot s/s)U_\xi$ into the diffusion equation and multiplying by $s$ gives the pointwise form

$$sU_t=\frac Ds U_{\xi\xi}+\xi\dot sU_\xi.$$

Adding $\dot sU$ to both sides makes the left side $(sU)_t$. On the right, $\dot sU+\xi\dot sU_\xi=(\xi\dot sU)_\xi$, and hence

$$(sU)_t=\frac{\partial}{\partial\xi}\left[\frac DsU_\xi+\xi\dot sU\right].$$

This is the flux form. The two forms are equivalent for smooth functions, but their discretizations have different ledgers.

## One implicit step

Use $n$ equal cells of width $h=1/n$, with faces $\xi_j=jh$. Cell $i$ lies between faces $i-1$ and $i$. A prime marks the new time, $\Delta s=s'-s$, and $\Delta m$ is the displacement of the outer mesh face used in transport. Backward Euler gives

$$h(s'c'_i-sc_i)=\Delta m(\xi_i\hat c'_i-\xi_{i-1}\hat c'_{i-1})-\Delta t(J'_i-J'_{i-1}).$$

At interior faces $\hat c_j=(c_j+c_{j+1})/2$; at the walls $\hat c_0=c_L$ and $\hat c_n=c_R$. The interior fluxes are $J'_j=-D(c'_{j+1}-c'_j)/(s'h)$. A wall is half a cell from the nearest cell centre, so

$$J'_0=-\frac{2D(c'_1-c_L)}{s'h},\qquad J'_n=-\frac{2D(c_R-c'_n)}{s'h}.$$

For a trial $s'$ the equations are linear and tridiagonal. Let $g=D\Delta t/(s'h)$. Collecting coefficients in an interior cell, with $\xi_i-\xi_{i-1}=h$, gives

$$-\left(g-\tfrac12\Delta m\,\xi_{i-1}\right)c'_{i-1}
+\left(hs'+2g-\tfrac12h\Delta m\right)c'_i
-\left(g+\tfrac12\Delta m\,\xi_i\right)c'_{i+1}=hsc_i.$$

The first and last rows use the known wall values:

$$\left(hs'+3g-\tfrac12h\Delta m\right)c'_1-\left(g+\tfrac12h\Delta m\right)c'_2=hsc_1+2gc_L,$$

$$-\left(g-\tfrac12\Delta m\,\xi_{n-1}\right)c'_{n-1}+\left(hs'+3g+\tfrac12\Delta m\,\xi_{n-1}\right)c'_n=hsc_n+(2g+\Delta m)c_R.$$

The new thickness is the root of

$$R(s')=(c_R-c_B)(s'-s)-\Delta t\,J'_n(s').$$

Two trial values $a$ and $b$ start a secant iteration, whose next value is $b-R(b)(b-a)/[R(b)-R(a)]$. Each trial updates $\Delta m=s'-s$ and solves the tridiagonal system again. The cells are accepted only when $R$ is negligible.

The central face values set a resolution condition. The coefficient multiplying $c'_{i-1}$ stays non-positive if $g\ge\Delta m\,\xi_{i-1}/2$. Because $\xi_{i-1}<1$, it is sufficient that $hs'\Delta m/\Delta t\le2D$. Beyond this range a cell can respond to its left neighbour with the wrong sign.

## What geometric conservation secures

Put a uniform concentration $C$ in every cell and at every face, with no diffusive flux. The step then requires

$$h(s'-s)C=\Delta m(\xi_i-\xi_{i-1})C=h\Delta m\,C,$$

so $\Delta m=\Delta s$. The volume gained by each cell must equal the volume swept by its faces.

For the solute ledger, sum the flux-form equation over all cells. Interior terms cancel in pairs, while $\xi_0=0$ and $\xi_n=1$:

$$h\sum_i(s'c'_i-sc_i)=c_R\Delta m-\Delta tJ'_n+\Delta tJ'_0.$$

Subtract $c_B\Delta s$, then add and subtract $c_R\Delta s$:

$$\Delta M=\Delta tJ'_0+c_R(\Delta m-\Delta s)+\left[(c_R-c_B)\Delta s-\Delta tJ'_n\right].$$

The middle term is the geometric error, and the bracket is the interface residual $R$. If both vanish, the discrete ledger closes at finite $\Delta t$ and $h$. No small-step expansion was used, although the step equations must have been solved.

Closure of the total does not test every face. A wrong sweep at an interior face would cancel from the sum, yet would disturb a uniform state. A uniform-state check and a total-ledger check are therefore both useful.

## The cost of a lagged sweep

Suppose step $p$ uses $\Delta m_p=\Delta s_{p-1}$, and the first sweep is $\Delta t\,\dot s(0)$. The geometric errors telescope over $P$ steps:

$$E_{\rm lag}=c_R\sum_{p=1}^{P}(\Delta s_{p-1}-\Delta s_p)
=c_R(\Delta s_0-\Delta s_P)\simeq c_R\Delta t[\dot s(0)-\dot s(T)].$$

Decelerating growth creates solute and accelerating growth removes it. The error is first order in the step.

A related error arises when the path $s(t)$ is prescribed and the mesh is swept with the speed at the start of each step. Taylor expansion gives $\Delta s=\Delta t\,\dot s+\frac12\Delta t^2\ddot s+\cdots$. The excess sweep is $-\frac12\Delta t^2\ddot s$ per step, and its sum is

$$E_{\rm tangent}\simeq\tfrac12c_R\Delta t[\dot s(0)-\dot s(T)]$$

when material of composition $c_R$ is incorporated. The factor is one half because a starting speed is compared with the mean speed over the step. A lagged displacement compares the mean speed of the previous step with that of the current one, so it is behind by a whole step, whether the path is prescribed or computed. In the coupled backward-Euler scheme, $\Delta s_{p-1}/\Delta t$ is also the speed given by the flux at the start of step $p$, so there a sweep with that starting speed is the lagged sweep and carries the full factor.

## Why the correct sweep is not sufficient

Let $X_i=(\xi_i+\xi_{i-1})/2$ be the cell centre. A discretization of the pointwise form with the correct sweep is

$$hs'(c'_i-c_i)=\Delta sX_i(\hat c'_i-\hat c'_{i-1})-\Delta t(J'_i-J'_{i-1}).$$

A uniform state makes every difference vanish, so it is preserved. To find the ledger, define $\bar c'_i=(\hat c'_i+\hat c'_{i-1})/2$. Since $\xi_i=X_i+h/2$ and $\xi_{i-1}=X_i-h/2$,

$$\xi_i\hat c'_i-\xi_{i-1}\hat c'_{i-1}=X_i(\hat c'_i-\hat c'_{i-1})+h\bar c'_i.$$

Also $s'c'_i-sc_i=s'(c'_i-c_i)+\Delta s\,c_i$. Using both identities, the pointwise step becomes the flux-form step plus a source $h\Delta s(c_i-\bar c'_i)$. The spurious solute per step is

$$\delta M=\Delta s\,h\sum_i(c_i-c'_i)+\Delta s\,h\sum_i(c'_i-\bar c'_i).$$

The first sum is a time error. It is negative in a step where the mean composition rises, and vanishes for a profile stationary in $\xi$. The second is a spatial error. Let $G_j=-s'J'_j/D$ be the discrete slope in $\xi$ at face $j$. In every cell, including those at the walls,

$$\hat c'_i=c'_i+\tfrac12hG_i,\qquad \hat c'_{i-1}=c'_i-\tfrac12hG_{i-1}.$$

Thus $c'_i-\bar c'_i=-\frac h4(G_i-G_{i-1})$, and the sum telescopes:

$$\Delta s\,h\sum_i(c'_i-\bar c'_i)=-\Delta s\frac{h^2}{4}(G_n-G_0).$$

For a stationary profile the accumulated error is, to leading order in $h$,

$$E_{\rm point}\simeq-(s_T-s_0)\frac{h^2}{4}[U_\xi(1)-U_\xi(0)],\qquad s_0=s(0),\quad s_T=s(T).$$

## A reference solution for accuracy

A closed ledger does not make the thickness accurate. For that, look for a profile $U(\xi)$ independent of time, with $s\dot s=k$ constant. Multiplying the pointwise equation by $s$ gives $DU''+k\xi U'=0$. Set $k=2\lambda^2D$. Then $U'=U'(0)e^{-\lambda^2\xi^2}$, and integration with the wall values gives

$$U=c_L-(c_L-c_R)\frac{\operatorname{erf}(\lambda\xi)}{\operatorname{erf}\lambda},\qquad
U'(0)=-\frac{2\lambda(c_L-c_R)}{\sqrt\pi\operatorname{erf}\lambda}.$$

The interface balance is $(c_R-c_B)k=-DU'(1)$, with $U'(1)=U'(0)e^{-\lambda^2}$. Division by $2\lambda D(c_R-c_B)$ yields

$$\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\frac{c_L-c_R}{c_R-c_B},\qquad s^2=s_0^2+2kt.$$

If the right side of the first relation, call it $q$, is small, then $\operatorname{erf}\lambda\simeq2\lambda/\sqrt\pi$. This gives $2\lambda^2\simeq q$ and $k\simeq Dq$. The profile is then nearly linear, and the spatial defect of the pointwise form becomes small because the two end slopes nearly agree.

Backward Euler also admits a stationary discrete profile. Inserting $c'_i=c_i$ and multiplying the step equations by $s'/\Delta t$ leaves $s'\Delta s/\Delta t$ as the only combination of thickness and step. This combination is therefore constant; it equals $k$ apart from spatial error. Hence

$$s'^2-s^2=2s'\Delta s-\Delta s^2=2k\Delta t-\Delta s^2.$$

Summing the last term gives, to first order in the step,

$$\sum\Delta s^2\simeq\Delta t\int_0^T\dot s^2dt
=\Delta t\int_{s_0}^{s_T}\frac ks\,ds=\Delta t\,k\ln\frac{s_T}{s_0}.$$

Since a small change in $s^2$ is $2s\,\delta s$, the thickness error is

$$\delta s_T\simeq-\frac{\Delta t\,k\ln(s_T/s_0)}{2s_T}.$$

The estimate requires $k\Delta t\ll s_0^2$, so that the first displacement is small compared with the starting thickness. For a very thin starting layer with longer initial steps, the formula can overstate the error in the final thickness.

## Worked example

Take the round model parameters $D=1$ µm²/h, $c_L=1800$, $c_R=1000$ and $c_B=200$ mol/m³, with $s_0=1$ µm and $T=10$ h. Here $q=800/800=1$, which gives $\lambda=0.62006$ and $k=2\lambda^2D=0.76896$ µm²/h. The small-$q$ estimate would give 1 µm²/h, so this case lies outside that limit. The reference thickness is

$$s_T=\sqrt{1+2(0.76896)(10)}=4.0471\ \text{µm}.$$

The mean layer composition is 1375.08 mol/m³. Starting from the similarity profile, the uptake is $(4.0471-1)(1375.08-200)\simeq3581$ µmol/m², or about 3.58 mmol/m².

With 80 cells and steps of 0.01 h, the correctly swept flux form gives 4.0458 µm. Its error of $-0.00130$ µm, relative to the similarity solution, is close to the predicted $-0.00133$ µm. The supplied solute is 3579.03 µmol/m², and the inventory gain agrees with it to $4\times10^{-10}$ µmol/m². The ledger is closed even though the uptake is about 1.6 µmol/m² below the reference. Conservation and accuracy are separate properties.

For the lagged sweep, the predicted creation is

$$1000(0.01)(0.76896-0.19000)=5.79\ \text{µmol/m}^2.$$

The computed value is also 5.79, about 0.16% of the reference uptake, and falls to 2.89 when the step is halved. Yet the lagged thickness, 4.0467 µm, is closer to the reference than the swept one. The lag has shifted the thickness upward, against the negative time error of backward Euler. The step equation shows why. At a given $s'$, the lag adds $(\Delta m-\Delta s)(\xi_i\hat c'_i-\xi_{i-1}\hat c'_{i-1})$ to cell $i$. Here $\Delta m>\Delta s$, and the slope of $\xi U$ is positive throughout the layer, with its smallest value, about $1000-615=385$ mol/m³, at the interface. Every cell therefore gains solute, and a higher $c'_n$ raises the flux $J'_n$ that moves the interface. The better thickness is a partial cancellation of errors, and it shows that thickness alone cannot reveal a faulty ledger.

The pointwise form with 20 cells has the predicted defect

$$-(3.0471)\frac{(0.05)^2}{4}(-615.16+903.58)=-0.549\ \text{µmol/m}^2.$$

The computed defect is $-0.549$, and $-0.137$ with 40 cells, as second-order behaviour requires. When the layer instead starts uniform at $c_R$, its profile evolves. With 80 cells the defect is then $-0.703$ µmol/m², and $-0.350$ with half the step. The time error dominates, but the near-halving is partly accidental. The spatial part is of the size of the stationary estimate for 80 cells, $-0.549/16\simeq-0.034$ µmol/m², and does not shrink with the step. Removing it leaves about $-0.67$ and $-0.32$, a ratio near 2.1, so the time part has not yet reached pure first-order scaling at these steps. The swept flux form still closes its ledger from this start, to about $2\times10^{-10}$ µmol/m².

A uniform layer on the prescribed path, with sealed walls and 40 cells, isolates the geometry. The correct sweep preserves the composition to about $10^{-12}$ mol/m³ in both forms. The tangent sweep creates 2.90 µmol/m², against a prediction of 2.89. These comparisons were made as numerical tests; the values are in the numerical output.

## Choosing the step and adapting the scheme

With the flux form and the correct sweep in place, the step can be chosen for accuracy. For a relative thickness tolerance $\varepsilon$, the time-error formula gives

$$\Delta t\lesssim\frac{2\varepsilon s_T^2}{k\ln(s_T/s_0)}.$$

In the example, $\varepsilon=10^{-4}$ requires about 0.003 h. This estimate covers the time error on the similarity profile. An evolving start, or a different growth law, calls for a direct comparison between steps $\Delta t$ and $\Delta t/2$. The cell number should be varied separately.

The ledger derivation did not use the constancy of $D$. It remains valid for a composition-dependent diffusivity if neighbouring cells share one flux at each face and the interface uses $J'_n$. The error-function profile and the equation for $\lambda$ do assume constant $D$. The time-error formula needs only a profile stationary in $\xi$, so it also applies to a composition-dependent $D$, with the growth constant $k$ of that case. If the substrate has a composition gradient, its flux must enter the interface balance. The ledger must then include the substrate's own solute content in the inventory. Only if $c_B$ at the interface stays constant can one instead keep $M$ as defined and subtract the solute flowing into the substrate. If the reaction changes the volume, or the lattice drifts, material velocity must be distinguished from mesh velocity, and the present balance is incomplete.

## Table of computed values

```
diffusivity D = 1.0 um^2/h
supply-face composition = 1800 mol/m^3
interface composition in layer = 1000 mol/m^3
substrate composition = 200 mol/m^3
initial thickness = 1.0 um; duration = 10 h
main grid = 80 cells; time step = 0.010 h
similarity root lambda = 0.620063 (dimensionless)
growth constant k = 0.768955 um^2/h
initial interface speed = 0.76896 um/h
final interface speed = 0.19000 um/h
slope dc/dxi at supply face = -903.582 mol/m^3
slope dc/dxi at interface = -615.164 mol/m^3
mean layer composition, exact = 1375.078 mol/m^3
final thickness, exact = 4.047111 um
final thickness, swept = 4.045807 um
final thickness, swept, half step = 4.046470 um
final thickness, extrapolated in step = 4.047133 um
thickness error, predicted leading = -0.001328 um
thickness error, swept = -0.001304 um
largest profile error, swept = 0.00919 mol/m^3
k error, 20 cells = 1.411e-04 um^2/h
k error, 40 cells = 3.528e-05 um^2/h
k error ratio, 20 to 40 cells = 4.0005
solute uptake, exact = 3580.592 umol/m^2
solute supplied, swept = 3579.034 umol/m^2
inventory gained, swept = 3579.034 umol/m^2
spurious solute, swept = 3.6e-10 umol/m^2
spurious solute, lagged = 5.7890 umol/m^2
lagged prediction = 5.7895 umol/m^2
spurious, lagged, half step = 2.8946 umol/m^2
final thickness, lagged = 4.046727 um
spurious, pointwise, 20 cells = -0.54855 umol/m^2
pointwise prediction, 20 cells = -0.54928 umol/m^2
spurious, pointwise, 40 cells = -0.13711 umol/m^2
uniform test, swept: max error = 5.7e-13 mol/m^3
uniform test, pointwise: max error = 1.0e-12 mol/m^3
uniform test, lagged: max error = 0.8063 mol/m^3
uniform test, lagged: created = 2.8996 umol/m^2
uniform test, lagged prediction = 2.8948 umol/m^2
flat start, swept: spurious = -1.8e-10 umol/m^2
flat start, pointwise: spurious = -0.7028 umol/m^2
flat start, pointwise, half step = -0.3500 umol/m^2
flat-start pointwise ratio, full to half step = 2.0079
```
